# Scaling a Weibull breakdown time with capacitor area: a program that tests the result

```python
# Result under test: for weakest-link breakdown with a Weibull law,
#   eta_large = eta_small * (area_small / area_large)**(1/beta), beta unchanged.
# eta: time by which 1-1/e of the capacitors have failed; beta: shape parameter.
# Conditions: independent equal patches, first breakdown, equal stack voltage
# and temperature. Auxiliary parameters are rough values for a thin SiO2 oxide.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.stats import weibull_min

rng = np.random.default_rng(12345)
beta = 1.2
area_small, area_large = 1e-4, 0.1       # cm2
eta_small = 1e11                         # s
area_ratio = area_large / area_small
factor = area_ratio ** (-1 / beta)
eta_large = eta_small * factor
year = constants.Julian_year
day = constants.day

# Mean life: integrate the joint survival of all patches.
mean_integral = quad(
    lambda x: weibull_min.sf(x, beta) ** area_ratio,
    0, 0.1, points=[0.001, 0.003, 0.01, 0.03], epsabs=1e-12)[0]
mean_formula = factor * gamma(1 + 1 / beta)
assert abs(mean_integral / mean_formula - 1) < 1e-6

# Early failures: put the predicted time into the joint patch survival.
early_fraction = 1e-4
early_scale = (-np.log1p(-early_fraction)) ** (1 / beta)
early_large = eta_large * early_scale
early_small = eta_small * early_scale
joint_failure = 1 - weibull_min.sf(
    early_large, beta, scale=eta_small) ** area_ratio
assert abs(joint_failure / early_fraction - 1) < 1e-6

# Cell simulation: no Weibull law is put in. A cell becomes defective
# by time t with probability t**cell_power, and a full column conducts.
cells_per_column, cell_power = 3, 0.4
columns_small = 100
columns_large = int(round(columns_small * area_ratio))


def breakdown_times(columns, devices):
    times = np.empty(devices)
    for i in range(devices):
        cells = rng.random((cells_per_column, columns))
        times[i] = cells.max(axis=0).min() ** (1 / cell_power)
    return times


times_small = breakdown_times(columns_small, 20000)
times_large = breakdown_times(columns_large, 1000)
fraction_eta = 1 - np.exp(-1)
simulated_factor = (np.quantile(times_large, fraction_eta)
                    / np.quantile(times_small, fraction_eta))
# The variance of ln(t) for a Weibull law gives its shape parameter.
beta_sim_small = np.pi / (np.sqrt(6) * np.std(np.log(times_small)))
beta_sim_large = np.pi / (np.sqrt(6) * np.std(np.log(times_large)))
# Tolerances are about four to five standard sampling errors.
assert abs(np.log(simulated_factor / factor)) < 0.15
assert abs(beta_sim_small / beta - 1) < 0.04
assert abs(beta_sim_large / beta - 1) < 0.13

# Sensitivity to the shape parameter, checked by a finite difference.
beta_error = 0.1
factor_low = area_ratio ** (-1 / (beta - beta_error))
factor_high = area_ratio ** (-1 / (beta + beta_error))
sensitivity = np.log(area_ratio) / beta**2
step = 1e-4
difference = (np.log(area_ratio ** (-1 / (beta + step)))
              - np.log(area_ratio ** (-1 / (beta - step)))) / (2 * step)
assert abs(difference / sensitivity - 1) < 1e-6

# Series resistance and heating, with constant leakage density.
thickness_nm, voltage, temperature = 2.5, 2.0, 400.0
leakage_density = 0.1                    # A/cm2
voltage_power = 40.0
current_large = leakage_density * area_large
current_small = leakage_density * area_small
resistances = (1.0, 10.0)                # ohm
drops = [current_large * r for r in resistances]
life_gains = [((voltage - current_large * r)
               / (voltage - current_small * r)) ** (-voltage_power)
              for r in resistances]
thermal_resistance = 10.0                # K/W
activation_energy = 0.7                  # eV
heating = current_large * voltage * thermal_resistance
k_ev = constants.k / constants.e
heat_factor = np.exp(activation_energy / k_ev
                     * (1 / (temperature + heating) - 1 / temperature))

# Patch-to-patch spread of ln(eta).
spread = 0.5
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
multipliers = np.exp(beta * spread * nodes)
small_shift = brentq(
    lambda u: weights @ np.exp(-u**beta * multipliers) - np.exp(-1),
    0.1, 5)
large_shift = np.exp(-beta * spread**2 / 2)
patches = int(round(area_ratio))
patch_sums = np.exp(
    beta * spread * rng.standard_normal((2000, patches))).mean(axis=1)
large_shift_sim = brentq(
    lambda u: np.mean(np.exp(-u**beta * patch_sums)) - np.exp(-1),
    0.1, 5)
assert abs(large_shift_sim / large_shift - 1) < 0.005
extrapolation_ratio = large_shift / small_shift

# Extrinsic weak spots that fail at once, Poisson distributed.
weak_density = 0.1                       # per cm2
weak_large = -np.expm1(-weak_density * area_large)
weak_small = -np.expm1(-weak_density * area_small)
weak_shift = brentq(
    lambda u: (1 - weak_large) * weibull_min.sf(u, beta) - np.exp(-1),
    0.1, 2)
weak_formula = (1 - weak_density * area_large) ** (1 / beta)
assert abs(weak_shift / weak_formula - 1) < 1e-8

print(f"Shape parameter beta: {beta:.1f}")
print(f"Small area: {area_small:.1e} cm2")
print(f"Large area: {area_large:.1f} cm2")
print(f"Area ratio: {area_ratio:.0f}")
print(f"Small-capacitor eta (input): {eta_small:.3e} s")
print(f"Scaling factor eta_large/eta_small: {factor:.5e}")
print(f"Reduction of eta: {1 / factor:.1f} times")
print(f"Large-capacitor eta: {eta_large:.4e} s = {eta_large / year:.2f} years")
print(f"Mean-life ratio to small eta, integral: {mean_integral:.5e}")
print(f"Mean-life ratio to small eta, formula: {mean_formula:.5e}")
print(f"Early failed fraction: {early_fraction:.1e}")
print(f"Early time / eta: {early_scale:.4e}")
print(f"Early time, small capacitor: {early_small:.3e} s")
print(f"Early time, large capacitor: {early_large:.3e} s"
      f" = {early_large / day:.2f} days")
print(f"Cell model: cells per column {cells_per_column},"
      f" time power {cell_power:.1f}")
print(f"Cell model: columns {columns_small} and {columns_large}")
print(f"Cell model: devices {len(times_small)} and {len(times_large)}")
print(f"Cell model: simulated scaling factor {simulated_factor:.3e}")
print(f"Cell model: beta small {beta_sim_small:.3f},"
      f" large {beta_sim_large:.3f}")
print(f"Sensitivity d ln(factor)/d beta: {sensitivity:.3f}")
print(f"Scaling factor at beta {beta - beta_error:.1f}: {factor_low:.3e}")
print(f"Scaling factor at beta {beta + beta_error:.1f}: {factor_high:.3e}")
print(f"Large eta at beta {beta - beta_error:.1f}:"
      f" {eta_small * factor_low / year:.2f} years")
print(f"Large eta at beta {beta + beta_error:.1f}:"
      f" {eta_small * factor_high / year:.2f} years")
print(f"Rough oxide thickness: {thickness_nm:.1f} nm")
print(f"Gate voltage: {voltage:.1f} V; temperature: {temperature:.0f} K")
print(f"Rough leakage density: {leakage_density:.1f} A/cm2")
print(f"Leakage current, large capacitor: {1e3 * current_large:.1f} mA")
print(f"Rough voltage-acceleration power: {voltage_power:.0f}")
for r, drop, gain in zip(resistances, drops, life_gains):
    print(f"Series {r:.0f} ohm: drop {1e3 * drop:.0f} mV,"
          f" eta multiplied by {gain:.2f}")
print(f"Rough thermal resistance: {thermal_resistance:.0f} K/W")
print(f"Rough activation energy: {activation_energy:.1f} eV")
print(f"Leakage heating: {heating:.2f} K, eta multiplied by {heat_factor:.3f}")
print(f"Assumed patch spread of ln(eta): {spread:.1f}")
print(f"Spread: small-population eta multiplied by {small_shift:.3f}")
print(f"Spread: large eta multiplied by {large_shift:.3f}"
      f" (simulation {large_shift_sim:.3f})")
print(f"Spread: true/extrapolated large eta, single-patch beta imposed: {extrapolation_ratio:.3f}")
print(f"Assumed weak-spot density: {weak_density:.1f} per cm2")
print(f"Weak-spot failures, small capacitor: {weak_small:.2e}")
print(f"Weak-spot failures, large capacitor: {weak_large:.2e}")
print(f"Weak spots: large eta multiplied by {weak_shift:.4f}")
print("tests ok")
```

Running it gives:

```
Shape parameter beta: 1.2
Small area: 1.0e-04 cm2
Large area: 0.1 cm2
Area ratio: 1000
Small-capacitor eta (input): 1.000e+11 s
Scaling factor eta_large/eta_small: 3.16228e-03
Reduction of eta: 316.2 times
Large-capacitor eta: 3.1623e+08 s = 10.02 years
Mean-life ratio to small eta, integral: 2.97462e-03
Mean-life ratio to small eta, formula: 2.97462e-03
Early failed fraction: 1.0e-04
Early time / eta: 4.6418e-04
Early time, small capacitor: 4.642e+07 s
Early time, large capacitor: 1.468e+05 s = 1.70 days
Cell model: cells per column 3, time power 0.4
Cell model: columns 100 and 100000
Cell model: devices 20000 and 1000
Cell model: simulated scaling factor 3.204e-03
Cell model: beta small 1.200, large 1.229
Sensitivity d ln(factor)/d beta: 4.797
Scaling factor at beta 1.1: 1.874e-03
Scaling factor at beta 1.3: 4.924e-03
Large eta at beta 1.1: 5.94 years
Large eta at beta 1.3: 15.60 years
Rough oxide thickness: 2.5 nm
Gate voltage: 2.0 V; temperature: 400 K
Rough leakage density: 0.1 A/cm2
Leakage current, large capacitor: 10.0 mA
Rough voltage-acceleration power: 40
Series 1 ohm: drop 10 mV, eta multiplied by 1.22
Series 10 ohm: drop 100 mV, eta multiplied by 7.77
Rough thermal resistance: 10 K/W
Rough activation energy: 0.7 eV
Leakage heating: 0.20 K, eta multiplied by 0.990
Assumed patch spread of ln(eta): 0.5
Spread: small-population eta multiplied by 1.010
Spread: large eta multiplied by 0.861 (simulation 0.861)
Spread: true/extrapolated large eta, single-patch beta imposed: 0.853
Assumed weak-spot density: 0.1 per cm2
Weak-spot failures, small capacitor: 1.00e-05
Weak-spot failures, large capacitor: 9.95e-03
Weak spots: large eta multiplied by 0.9917
tests ok
```
